# Elliptic states of hydrogen as coherent-state products and their Kepler limit: a program that tests the result

```python
# Elliptic states of hydrogen (atomic units, H = p^2/2 - 1/r, fixed proton).
# A = (p x L - L x p)/2 - r/|r|, K = n A on shell n, J1,2 = (L +- K)/2, j = (n-1)/2, N = n-1.
# Under test: the product of spin coherent states along n1, n2 (angle gamma = 2 alpha)
#  * minimises var(L)+var(K) = 2(n-1), has eccentricity e = sin(gamma/2), c = cos(alpha);
#  * equals psi = (pi n^4)^(-1/2) exp(-r/n) e^N L_N((e r - x - i c y)/(e n));
#  * has Phi = n<exp(-s rho + q.rho)/rho> = 4 C^N A0^-n P_N(1+2BB'/(A0 C)), rho = r/n;
#  * has a density in R = r/n^2 tending to the Kepler time measure; g = r + e x.
import numpy as np, sympy as sp
from scipy.special import roots_laguerre, roots_legendre, lpmv, gammaln, eval_genlaguerre, iv
from scipy.linalg import expm, eigh
from scipy.optimize import minimize
from scipy.integrate import solve_ivp
from scipy.constants import physical_constants as pc
rng = np.random.default_rng(1)
eps = np.zeros((3, 3, 3), int)
for i, k, m in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps[i, k, m], eps[i, m, k] = 1, -1

def radial(n, nr):
    u, w = roots_laguerre(nr); r = n*u/2
    return r, w*np.exp(u)*n/2*r**2
def angular(nt, nph):
    ct, wt = roots_legendre(nt); ph = 2*np.pi*(np.arange(nph)+0.3)/nph
    return np.repeat(ct, nph), np.tile(ph, nt), np.repeat(wt, nph)*2*np.pi/nph
def grid(n, nr, nt, nph):
    r, wr = radial(n, nr); ct, ph, wa = angular(nt, nph); st = np.sqrt(1-ct**2)
    o = lambda a: np.outer(r, a).ravel()
    return o(st*np.cos(ph)), o(st*np.sin(ph)), o(ct), np.outer(wr, wa).ravel()
def psi(n, e, x, y, z):  # closed form, e^k L_k(w/e) by three-term recurrence
    r = np.sqrt(x*x+y*y+z*z); w = (e*r-x-1j*np.sqrt(1-e*e)*y)/n
    p0, p1 = 0*w, 1+0*w
    for k in range(n-1):
        p0, p1 = p1, (((2*k+1)*e-w)*p1-k*e*e*p0)/(k+1)
    return np.exp(-r/n)*p1/np.sqrt(np.pi*n**4)
ev = lambda M, v: (v.conj() @ (M @ v)).real
var = lambda M, v: np.linalg.norm(M @ v)**2-ev(M, v)**2
tot = lambda L, K, v: sum(var(M, v) for M in L+K)
dot = lambda J, u: sum(a*M for a, M in zip(u, J))
def check_algebra(n, L, K):
    I = np.eye(n*n); cm = lambda a, b: a @ b-b @ a
    for a in range(3):
        for b in range(3):
            for P, Q, S in [(L, L, L), (L, K, K), (K, K, L)]:
                assert abs(cm(P[a], Q[b])-1j*dot(S, eps[a, b])).max() < 1e-8
    assert abs(sum(a @ b for a, b in zip(L, K))).max() < 1e-8
    assert abs(sum(a @ a for a in L+K)-(n*n-1)*I).max() < 1e-8
    return [(a+b)/2 for a, b in zip(L, K)], [(a-b)/2 for a, b in zip(L, K)]

# differential operators from the definitions
X = sp.symbols('x y z', real=True); x, y, z = X; r = sp.sqrt(x*x+y*y+z*z)
pairs = lambda i: [(a, b, int(eps[i, a, b])) for a in range(3) for b in range(3) if eps[i, a, b]]
p = lambda i, f: -sp.I*sp.diff(f, X[i])
Lop = lambda i, f: sum(s*X[a]*p(b, f) for a, b, s in pairs(i))
Aop = lambda i, f: sum(s*(p(a, Lop(b, f))-Lop(a, p(b, f))) for a, b, s in pairs(i))/2-X[i]/r*f
lap = lambda f: sum(sp.diff(f, v, 2) for v in X)
pts = rng.uniform(-6, 6, (3, 20)); es, cs = sp.Rational(3, 5), sp.Rational(4, 5); t = sp.Symbol('t')
f = sp.exp(-r/4)*sp.laguerre(3, t).subs(t, (es*r-x-sp.I*cs*y)/(4*es))
f0, r1, r2 = sp.lambdify(X, [f, -lap(f)/2-f/r+f/32, cs*Lop(2, f)+4*es*Aop(0, f)-3*f], 'numpy')(*pts)
assert max(abs(r1).max(), abs(r2).max()) < 1e-11*abs(f0).max()
assert abs(f0*0.6**3/np.sqrt(np.pi*256)-psi(4, 0.6, *pts)).max() < 1e-13
G = sp.exp((-r+t*(x+sp.I*cs*y))/(1-es*t))/(1-es*t); dG = t*sp.diff(G, t)
KxG = -x*lap(G)/2+sum(v*sp.diff(G, x, v) for v in X)+sp.diff(G, x)-x*G/2
res = sp.lambdify(X+(t,), [(r*(G-lap(G))/2-G-dG)/G, (cs*Lop(2, G)+es*KxG-dG)/G], 'numpy')(*pts, 0.37)
assert max(abs(a).max() for a in res) < 1e-11

# n = 3 shell: matrices of L and A by quadrature of the definitions
basis = [27-18*r+2*r**2]+[v*(6-r) for v in X]+[x*y, y*z, z*x, x*x-y*y, 2*z*z-x*x-y*y]
gx, gy, gz, gw = grid(3, 10, 8, 12); vals = []
for b in basis:
    b = b*sp.exp(-r/3)
    out = sp.lambdify(X, [b]+[Lop(i, b) for i in range(3)]+[Aop(i, b) for i in range(3)], 'numpy', cse=True)(gx, gy, gz)
    out = np.array([o+0j*gx for o in out]); vals.append(out/np.sqrt(gw @ abs(out[0])**2))
vals = np.array(vals); B0 = vals[:, 0]; me = lambda F: (B0.conj()*gw) @ F.T
assert abs(me(B0)-np.eye(9)).max() < 1e-11
L3 = [me(vals[:, 1+i]) for i in range(3)]; K3 = [3*me(vals[:, 4+i]) for i in range(3)]
for i, gi in enumerate((gx, gy, gz)):
    assert abs(abs(3*vals[:, 4+i])**2 @ gw-(abs(K3[i])**2).sum(0)).max() < 1e-9  # A keeps the shell
    assert abs(me(B0*gi)+1.5*3*K3[i]).max() < 1e-9                               # r = -(3n/2) K in shell
J13, J23 = check_algebra(3, L3, K3)
v3 = eigh(0.8*L3[2]+0.6*K3[0])[1][:, -1]
assert abs(abs(gw @ ((v3 @ B0).conj()*psi(3, 0.6, gx, gy, gz)))-1) < 1e-10
mk = lambda a: (a[:9]+1j*a[9:])/np.linalg.norm(a)
runs = [minimize(lambda a: tot(L3, K3, mk(a)), rng.normal(size=18)) for _ in range(4)]
best = min(runs, key=lambda o: o.fun); vb = mk(best.x)
assert abs(best.fun-4) < 1e-6 and best.fun > 4-1e-9
vc = eigh(dot(J13, [ev(M, vb) for M in J13])+dot(J23, [ev(M, vb) for M in J23]))[1][:, -1]
assert abs(vc.conj() @ vb) > 1-1e-5

# n = 20 shell in the |n l m> basis
n, e = 20, 0.6; N, j, c, al = n-1, (n-1)/2, np.sqrt(1-e*e), np.arcsin(e)
lab = [(l, m) for l in range(n) for m in range(-l, l+1)]; ls = np.array([a[0] for a in lab])
def Y(l, m, ct, ph):
    a = abs(m); v = np.sqrt((2*l+1)/(4*np.pi))*np.exp((gammaln(l-a+1)-gammaln(l+a+1))/2)*lpmv(a, l, ct)*np.exp(1j*a*ph)
    return v if m >= 0 else (-1)**a*v.conj()
def Rad(l, rr):
    u = 2*rr/n
    return np.sqrt(4/n**4)*np.exp((gammaln(n-l)-gammaln(n+l+1)-u)/2)*u**l*eval_genlaguerre(n-l-1, 2*l+1, u)
rr, wr = radial(n, 30); Rl = np.array([Rad(l, rr) for l in range(n)]); M1 = (Rl*wr*rr) @ Rl.T
ct, ph, wa = angular(24, 44); st = np.sqrt(1-ct**2); Ym = np.array([Y(l, m, ct, ph) for l, m in lab])
K = [-2/(3*n)*M1[np.ix_(ls, ls)]*((Ym.conj()*wa*u) @ Ym.T) for u in (st*np.cos(ph), st*np.sin(ph), ct)]
Lp = np.diag([np.sqrt(l*(l+1)-m*(m+1)) for l, m in lab][:-1], -1).astype(complex)
L = [(Lp+Lp.T)/2, (Lp-Lp.T)/2j, np.diag([m+0j for l, m in lab])]
J1, J2 = check_algebra(n, L, K)
for _ in range(4):  # arbitrary spin directions
    a, b = rng.normal(size=(2, 3)); a /= np.linalg.norm(a); b /= np.linalg.norm(b)
    w, V = eigh(dot(J1, a)+dot(J2, b)); v = V[:, -1]
    mL, mK = np.array([ev(M, v) for M in L]), np.array([ev(M, v) for M in K])
    assert abs(w[-1]-N) < 1e-8 and abs(w[-2]-N+1) < 1e-8 and abs(mL @ mK) < 1e-7
    assert abs(np.sqrt(mK @ mK/(mK @ mK+mL @ mL))-np.sin(np.arccos(a @ b)/2)) < 1e-9
    assert abs(tot(L, K, v)-2*N) < 1e-7
    for s in (0.01, 0.1, 1.0):
        u = v+s*(rng.normal(size=n*n)+1j*rng.normal(size=n*n))/n
        assert tot(L, K, u/np.linalg.norm(u)) > 2*N+1e-4
v = expm(-1j*al*K[1])[:, -1]
for J, sg in ((J1, 1), (J2, -1)):
    assert np.linalg.norm(dot(J, [sg*e, 0, c]) @ v-j*v) < 1e-8
vL, vK = np.array([var(M, v) for M in L]), np.array([var(M, v) for M in K]); Lz, Kx = ev(L[2], v), ev(K[0], v)
assert abs(vL-j*np.array([c*c, 1, e*e])).max() < 1e-7 and abs(vK-vL).max() < 1e-7
assert abs(Lz-N*c) < 1e-8 and abs(Kx-N*e) < 1e-8
prods = np.sqrt([vL[0]*vL[1], vK[0]*vK[1], vK[1]*vL[2], vL[1]*vK[2]])
assert abs(prods-np.array([Lz, Lz, Kx, Kx])/2).max() < 1e-7
s0 = np.eye(n*n)[0]; sL, sK = sum(var(M, s0) for M in L), sum(var(M, s0) for M in K)
assert sL < 1e-12 and abs(sK-(n*n-1)) < 1e-7
px, py, pz = rng.uniform(-700, 200, 200), rng.uniform(-400, 400, 200), rng.uniform(-60, 60, 200)
pr = np.sqrt(px**2+py**2+pz**2)
summed = sum(a*Rad(l, pr)*Y(l, m, pz/pr, np.arctan2(py, px)) for a, (l, m) in zip(v, lab))
dev = abs(summed-(-1)**N*psi(n, e, px, py, pz)).max()/abs(summed).max()
assert dev < 1e-8

def formulas(n, e):  # norm, <1/r>, <x>, <z^2>, <g>, var g
    N = n-1
    return np.array([1, 1/n**2, -1.5*n*N*e, n*n*((n+1)/2+N*e*e), n*n*(1-e*e)+n/2+e*e*(n+1)/2,
                     n*n*((n+1)*(1+e*e)/2-.25-N*e*e+N*e*e/(2*n)-N*e**4/n-N*N*e**4/(4*n*n))])
def quad(n, e):
    a, b, d, w = grid(n, 30, 26, 48); P = w*abs(psi(n, e, a, b, d))**2; q = np.sqrt(a*a+b*b+d*d); g = q+e*a
    return np.array([P.sum(), P @ (1/q), P @ a, P @ d**2, P @ g, P @ g**2-(P @ g)**2])
for nn, ee in [(2, 0.3), (5, 1.0), (9, 0.85), (n, e)]:
    mom = quad(nn, ee); assert np.allclose(mom, formulas(nn, ee), rtol=1e-8, atol=0)
def Phi(n, e, s, q):
    c = np.sqrt(1-e*e); sg = s*s-q @ q; A0, C = 4+4*s+sg, 4-4*e*q[0]-e*e*sg
    u = 1+2*(2*s*e+2*(q[0]-1j*c*q[1])+e*sg)*(2*s*e+2*(q[0]+1j*c*q[1])+e*sg)/(A0*C)
    p0, p1 = 0, 1+0j
    for k in range(n-1):
        p0, p1 = p1, ((2*k+1)*u*p1-k*p0)/(k+1)
    return (C/4)**(n-1)/(A0/4)**n*p1
chi = lambda n, e, kap, h=1e-4: -(Phi(n, e, h/n, kap/n)-Phi(n, e, -h/n, kap/n))/(2*h)
a, b, d, w = grid(n, 60, 40, 72); P = w*abs(psi(n, e, a, b, d))**2; rho = np.sqrt(a*a+b*b+d*d)/n
for s, q in [(0.03, np.array([0.04, 0.05j, 0.06j])), (-0.05, np.array([0.1j, -0.07, 0.09]))]:
    assert abs(n*P @ (np.exp(-s*rho+(q[0]*a+q[1]*b+q[2]*d)/n)/rho)/Phi(n, e, s, q)-1) < 1e-8
kap = 1j*np.array([1.0, 2.0, 1.5]); chiq = P @ np.exp((kap[0]*a+kap[1]*b+kap[2]*d)/n**2)
assert abs(chiq-chi(n, e, kap)) < 1e-7   # finite-difference error is of order h^2
def orbit(e):  # Newton's equations, a = 1, period 2 pi, points uniform in time
    F = lambda t, u: [u[2], u[3], -u[0]/np.hypot(u[0], u[1])**3, -u[1]/np.hypot(u[0], u[1])**3]
    return solve_ivp(F, [0, 2*np.pi], [1-e, 0, 0, np.sqrt((1+e)/(1-e))], method='DOP853',
                     t_eval=2*np.pi*np.arange(400)/400, rtol=1e-12, atol=1e-13).y[:2]
ox, oy = orbit(e); oR = np.hypot(ox, oy); S = 0.5
cl = np.mean(np.exp(-S*oR+kap[0]*ox+kap[1]*oy)/oR)
assert abs(cl-np.exp(-S-e*kap[0])*iv(0, np.sqrt((S*e+kap[0])**2+c*c*kap[1]**2))) < 1e-8
chic = np.mean(np.exp(kap[0]*ox+kap[1]*oy)); ns = [20, 80, 320, 1280]
err = [abs(chi(m, e, kap)-chic) for m in ns]; er2 = [abs(Phi(m, e, S/m, kap/m)-cl) for m in ns]
for E in (err, er2):
    assert 3.5 < E[1]/E[2] < 4.5 and 3.5 < E[2]/E[3] < 4.5
wx, wy = orbit(0.5); wrong = abs(chi(1280, e, kap)-np.mean(np.exp(kap[0]*wx+kap[1]*wy)))
assert wrong > 5*err[3]
def peaks(n):
    u = np.linspace(1e-3, 2, 20001)*n*n
    return np.array([u[np.argmax(abs(psi(n, e, s*u, 0*u, 0*u)))] for s in (1, -1)])
sh = {m: peaks(m)-m*m*np.array([1-e, 1+e]) for m in (20, 80)}
assert (abs(sh[20]) < 80).all() and (abs(sh[80]) < 320).all() and (abs(sh[80])/6400 < 0.5*abs(sh[20])/400).all()

nm = pc['Bohr radius'][0]*1e9; eV = pc['Hartree energy in eV'][0]
print(f"n=3 numerical minimum of varL+varK = {best.fun:.6f} hbar^2; overlap with product state {abs(vc.conj()@vb):.6f}")
print(f"example: n = {n}, j = {j}, e = {e}, c = {c:.4f}, alpha = {np.degrees(al):.3f} deg, gamma = {np.degrees(2*al):.3f} deg")
print(f"energy = {-0.5/n**2:.6f} hartree = {-0.5/n**2*eV:.5f} eV")
print(f"<Lz> = {Lz:.4f} hbar, <Kx> = {Kx:.4f} hbar, <Ax> = {Kx/n:.4f} (dimensionless)")
print("var L (x,y,z) = %.4f %.4f %.4f hbar^2" % tuple(vL))
print("var K (x,y,z) = %.4f %.4f %.4f hbar^2" % tuple(vK))
print(f"varL = {vL.sum():.4f}, varK = {vK.sum():.4f}, sum = {vL.sum()+vK.sum():.4f} hbar^2")
print(f"l=0 state: varL = {abs(sL):.4f}, varK = {sK:.4f} hbar^2")
print("dLx dLy, dKx dKy, dKy dLz, dLy dKz = %.4f %.4f %.4f %.4f hbar^2" % tuple(prods))
print(f"<Lz>/2 = {Lz/2:.4f}, <Kx>/2 = {Kx/2:.4f} (times hbar: hbar^2)")
print(f"closed form vs nlm sum, relative deviation below 1e-8: {dev < 1e-8}")
print(f"Kepler a = {n*n} bohr = {n*n*nm:.3f} nm, b = {n*n*c:.1f} bohr, semi-latus = {n*n*c*c:.1f} bohr")
print(f"norm = {mom[0]:.8f}, <1/r> = {mom[1]:.6f} 1/bohr")
print(f"<x> = {mom[2]:.3f} bohr; Kepler time average = {n*n*ox.mean():.3f} bohr")
print(f"<z^2> = {mom[3]:.2f} bohr^2, rms z = {mom[3]**.5:.3f} bohr = {mom[3]**.5*nm:.3f} nm")
print(f"<g> = {mom[4]:.3f} bohr, offset <F> = {mom[4]-n*n*c*c:.3f} bohr")
print(f"var g = {mom[5]:.2f} bohr^2 (leading term {n**3*c*c/2:.1f}), rms = {mom[5]**.5:.3f} bohr = {mom[5]**.5*nm:.3f} nm")
for m in (20, 80):
    pk = peaks(m)
    print(f"n={m}: axis peaks {pk[0]:.1f}, {pk[1]:.1f} bohr; apsides {m*m*(1-e):.1f}, {m*m*(1+e):.1f} bohr")
print(f"characteristic function at k = (1, 2, 1.5) per a: Kepler {chic.real:.5f} {chic.imag:+.5f}i")
for m, E in zip(ns, err):
    F = formulas(m, e); ch = chi(m, e, kap); rF = np.sqrt(F[5]+(F[4]-m*m*c*c)**2)
    print(f"n={m}: chi {ch.real:.5f} {ch.imag:+.5f}i, error {E:.5f}, rms z/a {F[3]**.5/m**2:.4f}, rms F/a {rF/m**2:.4f}")
print(f"n=1280 against an orbit with e = 0.5: difference {wrong:.5f}")
print("done: every assertion held")
```

It prints:

```
n=3 numerical minimum of varL+varK = 4.000000 hbar^2; overlap with product state 1.000000
example: n = 20, j = 9.5, e = 0.6, c = 0.8000, alpha = 36.870 deg, gamma = 73.740 deg
energy = -0.001250 hartree = -0.03401 eV
<Lz> = 15.2000 hbar, <Kx> = 11.4000 hbar, <Ax> = 0.5700 (dimensionless)
var L (x,y,z) = 6.0800 9.5000 3.4200 hbar^2
var K (x,y,z) = 6.0800 9.5000 3.4200 hbar^2
varL = 19.0000, varK = 19.0000, sum = 38.0000 hbar^2
l=0 state: varL = 0.0000, varK = 399.0000 hbar^2
dLx dLy, dKx dKy, dKy dLz, dLy dKz = 7.6000 7.6000 5.7000 5.7000 hbar^2
<Lz>/2 = 7.6000, <Kx>/2 = 5.7000 (times hbar: hbar^2)
closed form vs nlm sum, relative deviation below 1e-8: True
Kepler a = 400 bohr = 21.167 nm, b = 320.0 bohr, semi-latus = 256.0 bohr
norm = 1.00000000, <1/r> = 0.002500 1/bohr
<x> = -342.000 bohr; Kepler time average = -360.000 bohr
<z^2> = 6936.00 bohr^2, rms z = 83.283 bohr = 4.407 nm
<g> = 269.780 bohr, offset <F> = 13.780 bohr
var g = 2883.46 bohr^2 (leading term 2560.0), rms = 53.698 bohr = 2.842 nm
n=20: axis peaks 147.3, 594.9 bohr; apsides 160.0, 640.0 bohr
n=80: axis peaks 2510.1, 10047.5 bohr; apsides 2560.0, 10240.0 bohr
characteristic function at k = (1, 2, 1.5) per a: Kepler 0.13453 -0.31606i
n=20: chi 0.13111 -0.25853i, error 0.05763, rms z/a 0.2082, rms F/a 0.1386
n=80: chi 0.13369 -0.30043i, error 0.01565, rms z/a 0.1038, rms F/a 0.0648
n=320: chi 0.13432 -0.31207i, error 0.00400, rms z/a 0.0519, rms F/a 0.0318
n=1280: chi 0.13448 -0.31506i, error 0.00100, rms z/a 0.0259, rms F/a 0.0158
n=1280 against an orbit with e = 0.5: difference 0.08150
done: every assertion held
```
